# Matching a thermoelectric leg to its load and its heat exchangers: verification in Python

```python
"""
Thermoelectric leg behind a fixed external thermal resistance.
Result under test: at small reservoir difference dT and fixed z = Z*T, the
output power has its single maximum where
    m = load resistance / leg electrical resistance            = sqrt(1+z)
    r = open-circuit leg thermal resistance / external one     = sqrt(1+z)
and there P = dT^2 (M-1) / (4 T Theta (M+1)), with M = sqrt(1+z).
S: Seebeck magnitude, R: leg resistance, K: open-circuit thermal conductance,
Theta: total external thermal resistance, T: mean reservoir temperature.
SI units inside; engineering units in the printout.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

# ---------- symbolic elimination of the linear balances ----------
S, R, K, RL, T, Th, dT, z, r, m = sp.symbols("S R K RL T Th dT z r m", positive=True)
cur, delta, heat = sp.symbols("cur delta heat")
solution = sp.solve([cur * (R + RL) - S * delta,
                     heat - K * delta - S * T * cur,
                     delta - dT + Th * heat], [cur, delta, heat], dict=True)[0]
power_sym = sp.together(solution[cur]**2 * RL)
reduced = power_sym.subs({RL: m * R, K: 1 / (r * Th)}).subs(
    S, sp.sqrt(z * R / (r * Th * T)))
claimed = z * dT**2 / (T * Th) * r * m / ((1 + r) * (1 + m) + z)**2
assert sp.simplify(reduced - claimed) == 0
balance_power = sp.lambdify((S, R, K, RL, T, Th, dT), power_sym, "numpy")


def scaled_power(zt, r_ratio, m_ratio):
    """Power from the balances with T = Theta = dT = R = 1."""
    cond = 1 / r_ratio
    return balance_power(np.sqrt(zt * cond), 1.0, cond, m_ratio, 1.0, 1.0, 1.0)


# ---------- global maximum on a wide grid ----------
axis = np.logspace(-3, 3, 601)
r_grid, m_grid = np.meshgrid(axis, axis, indexing="ij")
for zt in (0.1, 1.0, 3.0, 10.0):
    root = np.sqrt(1 + zt)
    bound = (root - 1) / (4 * (root + 1))
    values = scaled_power(zt, r_grid, m_grid)
    i, j = np.unravel_index(np.argmax(values), values.shape)
    assert values.max() <= bound * (1 + 1e-12)
    assert values.max() > 0.999 * bound
    assert abs(np.log10(axis[i] / root)) < 0.021  # two grid spacings
    assert abs(np.log10(axis[j] / root)) < 0.021

# ---------- best load when the leg is fixed ----------
for zt, r_fix in ((0.5, 0.3), (3.0, 0.5), (3.0, 5.0)):
    best = minimize_scalar(lambda u: -scaled_power(zt, r_fix, np.exp(u)),
                           bounds=(-3, 4), method="bounded",
                           options={"xatol": 1e-9})
    assert abs(np.exp(best.x) - (1 + zt / (1 + r_fix))) < 1e-4

# ---------- example: doped In2O3 ceramic, rough typical values ----------
T0 = 1000.0
seebeck = 150e-6
sigma = 3.0e4
rho = 1 / sigma
kappa = 2.5
leg_area = 9e-6
cell_area = 16e-6
h_hot, h_cold = 500.0, 1000.0
theta_hot, theta_cold = 1 / (h_hot * cell_area), 1 / (h_cold * cell_area)
theta = theta_hot + theta_cold
dT_ex = 40.0
zt_ex = seebeck**2 * T0 / (rho * kappa)
M = np.sqrt(1 + zt_ex)


# ---------- continuum leg: integrate the field equations and shoot ----------
def march(q_start, length, J, diff, slope, s0, steps):
    """RK4 from hot to cold end; slope=1: S, rho ~ T and kappa ~ 1/T."""
    def rates(temp_shift, q):
        x = 1 + slope * temp_shift / T0
        grad = (s0 * x * (T0 + temp_shift) * J - q) * x / kappa
        return grad, J * (s0 * x * grad + rho * x * J)
    step = length / steps
    start = diff / 2 - theta_hot * leg_area * q_start
    t, q, work = start, q_start, 0.0
    for _ in range(steps):
        a1, b1 = rates(t, q)
        a2, b2 = rates(t + step * a1 / 2, q + step * b1 / 2)
        a3, b3 = rates(t + step * a2 / 2, q + step * b2 / 2)
        a4, b4 = rates(t + step * a3, q + step * b3)
        gain = step * (b1 + 2 * b2 + 2 * b3 + b4) / 6
        t += step * (a1 + 2 * a2 + 2 * a3 + a4) / 6
        q += gain
        work -= gain
    mismatch = t + diff / 2 - theta_cold * leg_area * q
    return mismatch, work, start - t


def leg_state(length, J, diff, slope, s0, steps):
    q_old = diff / (2 * theta * leg_area)
    q_new = 1.1 * q_old
    f_old = march(q_old, length, J, diff, slope, s0, steps)[0]
    for _ in range(20):
        f_new, work, drop = march(q_new, length, J, diff, slope, s0, steps)
        if abs(f_new) < 1e-11 * diff or f_new == f_old:
            break
        q_next = q_new - f_new * (q_new - q_old) / (f_new - f_old)
        q_old, f_old, q_new = q_new, f_new, q_next
    assert abs(f_new) < 1e-9 * diff
    return work, q_new, drop


def continuum_optimum(diff, slope=0, s0=seebeck, steps=16):
    """Maximize power over leg length and current density."""
    def unpack(v):
        length = np.exp(v[0]) * kappa * leg_area * theta
        return length, v[1] * s0 * diff / (rho * length)

    def cost(v):
        length, J = unpack(v)
        work = leg_state(length, J, diff, slope, s0, steps)[0]
        return -work * leg_area * T0 * theta / diff**2
    fit = minimize(cost, [0.0, 0.25], method="Nelder-Mead",
                   options={"initial_simplex": [[0, .25], [.2, .25], [0, .3]],
                            "xatol": 1e-6, "fatol": 1e-12, "maxiter": 400})
    length, J = unpack(fit.x)
    work, q, drop = leg_state(length, J, diff, slope, s0, steps)
    return {"r": length / (kappa * leg_area * theta),
            "m": work / (J**2 * rho * length),
            "P": work * leg_area, "Q": q * leg_area, "drop": drop}


# small difference: ratios, half temperature drop, thermal match, efficiency
s_strong = np.sqrt(3.0 * rho * kappa / T0)
for s0, slope in ((seebeck, 0), (seebeck, 1), (s_strong, 0), (s_strong, 1)):
    root = np.sqrt(1 + s0**2 * T0 / (rho * kappa))
    opt = continuum_optimum(1.0, slope, s0)
    assert abs(opt["r"] / root - 1) < 2e-3
    assert abs(opt["m"] / root - 1) < 2e-3
    assert abs(opt["drop"] - 0.5) < 2e-3
    assert abs(opt["drop"] / opt["Q"] / theta - 1) < 4e-3
    assert abs(opt["P"] * 4 * T0 * theta * (root + 1) / (root - 1) - 1) < 4e-3
    assert abs(opt["P"] / opt["Q"] * 2 * T0 * (root + 1) / (root - 1) - 1) < 4e-3


def deviation(o):
    return abs(o["r"] / M - 1) + abs(o["m"] / M - 1)


opt4 = continuum_optimum(4.0, 1)
opt40 = continuum_optimum(40.0, 1)
opt40c = continuum_optimum(40.0, 0)
opt400 = continuum_optimum(400.0, 1)
opt400c = continuum_optimum(400.0, 0)
opt400fine = continuum_optimum(400.0, 1, steps=32)
mesh_shift = abs(opt400fine["P"] / opt400["P"] - 1)
assert deviation(opt4) < 0.3 * deviation(opt40)
assert mesh_shift < 1e-5

# ---------- worked numbers from the derived formulas ----------
length = M * kappa * leg_area * theta
R_leg = rho * length / leg_area
K_leg = kappa * leg_area / length
R_load = M * R_leg
drop = dT_ex / 2
current = seebeck * drop / (R_leg + R_load)
heat_in = dT_ex / (2 * theta)
P_max = dT_ex**2 * (M - 1) / (4 * T0 * theta * (M + 1))
efficiency = dT_ex * (M - 1) / (2 * T0 * (M + 1))
R_source = R_leg + seebeck**2 * T0 / (K_leg + 1 / theta)
assert abs(current**2 * R_load / P_max - 1) < 1e-10
assert abs(R_source / R_load - 1) < 1e-10
assert abs(opt40c["P"] / P_max - 1) < 0.02
half_K = balance_power(seebeck, R_leg, K_leg / 2, R_load, T0, theta, dT_ex)
assert half_K > P_max
plain = scaled_power(zt_ex, 1.0, 1.0) / scaled_power(zt_ex, M, M)
plain3 = scaled_power(3.0, 1.0, 1.0) / scaled_power(3.0, 2.0, 2.0)


# ---------- neglected effects, each with its own new optimum ----------
def best_with(extra, n_var=2):
    """extra(length, v) returns added series resistance and parallel conductance."""
    def parts(v):
        leg = 1e-3 * np.exp(v[0])
        add_R, add_K = extra(leg, v)
        return leg, rho * leg / leg_area + add_R, kappa * leg_area / leg + add_K

    def cost(v):
        _, res, cond = parts(v)
        return -balance_power(seebeck, res, cond, np.exp(v[1]) * res,
                              T0, theta, dT_ex) / P_max
    fit = minimize(cost, [1.0, 0.2, -0.5][:n_var], method="Nelder-Mead",
                   options={"xatol": 1e-7, "fatol": 1e-13,
                            "maxiter": 3000, "maxfev": 3000})
    leg, res, cond = parts(fit.x)
    return {"P": -fit.fun, "L": leg, "m": np.exp(fit.x[1]),
            "r": 1 / (cond * theta), "z": seebeck**2 * T0 / (res * cond)}


rho_contact = 1e-8   # ohm m^2 per contact
kappa_fibre = 0.1
gap_area = cell_area - leg_area
h_rad = 4 * const.Stefan_Boltzmann * T0**3
lorenz = np.pi**2 / 3 * (const.k / const.e)**2
ideal = best_with(lambda leg, v: (0.0, 0.0))
contact = best_with(lambda leg, v: (2 * rho_contact / leg_area, 0.0))
fibre = best_with(lambda leg, v: (0.0, kappa_fibre * gap_area / leg))
radiation = best_with(lambda leg, v: (0.0, h_rad * gap_area))


def metal_lead(leg, v):
    cond = np.exp(v[2]) * kappa * leg_area / leg
    return lorenz * T0 / cond, cond


lead = best_with(metal_lead, 3)
assert abs(ideal["P"] - 1) < 1e-8 and abs(ideal["L"] / length - 1) < 1e-3
for case in (fibre, lead):   # losses that scale with the leg keep the rule
    assert abs(case["r"] / np.sqrt(1 + case["z"]) - 1) < 1e-3
    assert abs(case["m"] / np.sqrt(1 + case["z"]) - 1) < 1e-3
z_lead = zt_ex / (1 + np.sqrt(lorenz * T0 / (rho * kappa)))**2
assert abs(lead["z"] / z_lead - 1) < 1e-3
for case in (contact, radiation):   # losses that do not scale split the ratios
    assert abs(case["r"] / case["m"] - 1) > 5e-3
electronic_share = lorenz * sigma * T0 / kappa
assert electronic_share < 1

# ---------- printout ----------
print(f"Mean temperature: {T0:.0f} K; reservoir difference: {dT_ex:.0f} K")
print(f"Seebeck magnitude: {seebeck*1e6:.0f} uV/K")
print(f"Conductivity: {sigma/100:.0f} S/cm; resistivity: {rho*1e5:.3f} mohm cm")
print(f"Thermal conductivity: {kappa:.2f} W/(m K)")
print(f"Leg area: {leg_area*1e6:.0f} mm2; cell area: {cell_area*1e6:.0f} mm2")
print(f"Exchanger coefficients hot, cold: {h_hot:.0f}, {h_cold:.0f} W/(m2 K)")
print(f"External resistance hot, cold: {theta_hot:.1f}, {theta_cold:.1f} K/W")
print(f"External resistance total: {theta:.1f} K/W")
print(f"ZT: {zt_ex:.4f}; M = sqrt(1+ZT): {M:.4f}")
print(f"Best leg length: {length*1e3:.3f} mm")
print(f"Open-circuit leg thermal resistance: {1/K_leg:.1f} K/W")
print(f"Leg resistance: {R_leg*1e3:.2f} mohm; load: {R_load*1e3:.2f} mohm")
print(f"Effective source resistance: {R_source*1e3:.2f} mohm")
print(f"Temperature drop on leg: {drop:.1f} K; current: {current*1e3:.2f} mA")
print(f"Load voltage: {current*R_load*1e3:.3f} mV")
print(f"Heat flow: {heat_in*1e3:.2f} mW; maximum power: {P_max*1e6:.2f} uW")
print(f"Power per cell area: {P_max/cell_area*0.1:.4f} mW/cm2")
print(f"Efficiency: {efficiency*100:.4f} %; Carnot dT/T: {dT_ex/T0*100:.2f} %")
print(f"Power at r=m=1 over maximum, example: {plain:.4f}")
print(f"Power at r=m=1 over maximum, ZT=3: {plain3:.4f}")
print(f"Power gain if K is halved at fixed S, R, load: {half_K/P_max:.3f} times")
print("Continuum optimum (ratios use properties at mean temperature):")
for name, o, diff in (("4 K, varying properties", opt4, 4),
                      ("40 K, constant properties", opt40c, 40),
                      ("40 K, varying properties", opt40, 40),
                      ("400 K, constant properties", opt400c, 400),
                      ("400 K, varying properties", opt400, 400)):
    ref = P_max * (diff / dT_ex)**2
    print(f"  {name}: r={o['r']:.4f}, m={o['m']:.4f}, "
          f"P={o['P']*1e6:.3f} uW, P/formula={o['P']/ref:.4f}")
print(f"Relative power shift, 16 to 32 steps, 400 K: {mesh_shift:.1e}")
print(f"Contact resistivity: {rho_contact*1e4:.1e} ohm cm2 per contact")
print(f"Fibre conductivity: {kappa_fibre:.2f} W/(m K)")
print(f"Radiative coefficient, black faces: {h_rad:.1f} W/(m2 K)")
print("Neglected effects, re-optimized (r, m use total K and R):")
for name, o in (("contacts", contact), ("fibre in gap", fibre),
                ("open gap, radiation", radiation), ("metal return lead", lead)):
    print(f"  {name}: P/ideal={o['P']:.4f}, length={o['L']*1e3:.2f} mm, "
          f"r={o['r']:.4f}, m={o['m']:.4f}, ZT_eff={o['z']:.4f}")
print(f"Lorenz number (metal limit): {lorenz*1e8:.3f}e-8 W ohm/K2")
print(f"Electronic share of thermal conductivity, upper estimate from metal limit: {electronic_share:.3f}")
print("all assertions hold")
```

Printed output:

```
Mean temperature: 1000 K; reservoir difference: 40 K
Seebeck magnitude: 150 uV/K
Conductivity: 300 S/cm; resistivity: 3.333 mohm cm
Thermal conductivity: 2.50 W/(m K)
Leg area: 9 mm2; cell area: 16 mm2
Exchanger coefficients hot, cold: 500, 1000 W/(m2 K)
External resistance hot, cold: 125.0, 62.5 K/W
External resistance total: 187.5 K/W
ZT: 0.2700; M = sqrt(1+ZT): 1.1269
Best leg length: 4.754 mm
Open-circuit leg thermal resistance: 211.3 K/W
Leg resistance: 17.61 mohm; load: 19.84 mohm
Effective source resistance: 19.84 mohm
Temperature drop on leg: 20.0 K; current: 80.10 mA
Load voltage: 1.590 mV
Heat flow: 106.67 mW; maximum power: 127.32 uW
Power per cell area: 0.7958 mW/cm2
Efficiency: 0.1194 %; Carnot dT/T: 4.00 %
Power at r=m=1 over maximum, example: 0.9925
Power at r=m=1 over maximum, ZT=3: 0.7347
Power gain if K is halved at fixed S, R, load: 1.651 times
Continuum optimum (ratios use properties at mean temperature):
  4 K, varying properties: r=1.1278, m=1.1264, P=1.273 uW, P/formula=0.9994
  40 K, constant properties: r=1.1261, m=1.1265, P=127.347 uW, P/formula=1.0002
  40 K, varying properties: r=1.1358, m=1.1220, P=126.593 uW, P/formula=0.9943
  400 K, constant properties: r=1.1186, m=1.1229, P=12755.847 uW, P/formula=1.0018
  400 K, varying properties: r=1.2253, m=1.0763, P=11995.435 uW, P/formula=0.9421
Relative power shift, 16 to 32 steps, 400 K: 5.9e-10
Contact resistivity: 1.0e-04 ohm cm2 per contact
Fibre conductivity: 0.10 W/(m K)
Radiative coefficient, black faces: 226.8 W/(m2 K)
Neglected effects, re-optimized (r, m use total K and R):
  contacts: P/ideal=0.9063, length=5.61 mm, r=1.3298, m=1.1047, ZT_eff=0.2439
  fibre in gap: P/ideal=0.9731, length=4.89 mm, r=1.1233, m=1.1233, ZT_eff=0.2619
  open gap, radiation: P/ideal=0.7706, length=3.66 mm, r=0.6900, m=1.1269, ZT_eff=0.2145
  metal return lead: P/ideal=0.4507, length=6.86 mm, r=1.0553, m=1.0553, ZT_eff=0.1136
Lorenz number (metal limit): 2.443e-8 W ohm/K2
Electronic share of thermal conductivity, upper estimate from metal limit: 0.293
all assertions hold
```
